# The Fowler–Nordheim prefactor from the zero-temperature electron supply: a program that tests the result

```python
"""Fowler-Nordheim prefactor from the zero-temperature electron supply.

Result under test:  J = A F^2 exp(-B/F)
    A = q^3 m_Si / (8 pi h phi m_ox),  B = 4 sqrt(2 m_ox) phi^1.5 / (3 hbar q)
phi  : barrier above the emitter Fermi level;  F : oxide field
m_Si : isotropic emitter mass (one valley, two spins);  m_ox : oxide mass
d    : hbar q F / (2 sqrt(2 m_ox phi)), decay energy of the transmission
The transmission is assumed to depend on normal energy only.
The reference side sums q v_x D over occupied k states in three dimensions.
Internal units: eV, nm, V/nm, free-electron masses; currents in A/cm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import airy, ai_zeros

q, h, hbar, m0 = sc.e, sc.h, sc.hbar, sc.m_e
C = hbar**2 / (2 * m0 * q) * 1e18      # hbar^2/(2 m0) in eV nm^2
hbar_eVs = hbar / q
eps0 = sc.epsilon_0 / q * 1e-9         # elementary charges per (V nm)

# Example parameters: round values, rough regime of Si/SiO2
phi, m_si, m_ox = 2.9, 0.3, 0.4
field, thickness, temperature = 1.0, 7.0, 300.0
m_long, m_trans = 0.92, 0.19           # rough silicon valley masses
eps_si, eps_ox, eps_optical = 11.7, 3.9, 2.1
charge_to_breakdown = 10.0             # C/cm^2, rough


def prefactor(barrier):
    """A in A/V^2."""
    return q**3 * m_si / (8 * np.pi * h * barrier * q * m_ox)


def slope(barrier):
    """B in V/m."""
    return 4 * np.sqrt(2 * m_ox * m0) * (barrier * q)**1.5 / (3 * hbar * q)


def fn_current(F, barrier):
    F_si = F * 1e9
    return prefactor(barrier) * F_si**2 * np.exp(-slope(barrier) / F_si) / 1e4


def decay_energy(F, barrier):
    return (hbar * q * F * 1e9
            / (2 * np.sqrt(2 * m_ox * m0 * barrier * q)) / q)


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def wkb_action(barrier, F):
    """Twice the integral of the decay constant up to the exit point."""
    t, w = gauss(20, 0.0, 1.0)
    top = np.asarray(barrier, dtype=float)[..., None]
    length = top / F
    x = length * (1 - t**2)
    kappa = np.sqrt(m_ox * (top - F * x) / C)
    return 2 * np.sum(w * kappa * 2 * length * t, axis=-1)


def k_space_current(depth, masses, transmission):
    """Sum of q v_x D over occupied states with k_x > 0, two spins.

    transmission(deficit, transverse_energy, parallel_k_squared), where
    deficit is the Fermi energy minus the normal energy.
    """
    mx, my, mz = masses
    kx, wx = gauss(200, 0.0, np.sqrt(mx * depth / C))
    angle, wa = gauss(48, -np.pi / 2, np.pi / 2)
    kx, wx = kx[:, None, None], wx[:, None, None]
    a, b = angle[None, :, None], angle[None, None, :]
    deficit = depth - C * kx**2 / mx
    ky_max = np.sqrt(my * deficit / C)
    ky = ky_max * np.sin(a)
    kz_max = np.sqrt(mz * (deficit - C * ky**2 / my) / C)
    kz = kz_max * np.sin(b)
    volume = (wx * wa[None, :, None] * ky_max * np.cos(a)
              * wa[None, None, :] * kz_max * np.cos(b))
    velocity = 2 * C * kx / (mx * hbar_eVs)
    transverse = C * (ky**2 / my + kz**2 / mz)
    D = transmission(deficit, transverse, ky**2 + kz**2)
    return q * 2 / (2 * np.pi)**3 * np.sum(volume * velocity * D) * 1e14


iso = (m_si, m_si, m_si)
d = decay_energy(field, phi)
action = float(wkb_action(phi, field))
J = fn_current(field, phi)

# WKB exponent: quadrature along the path against the closed form
assert abs(action / (slope(phi) / (field * 1e9)) - 1) < 1e-10
assert abs(action / (2 * phi / (3 * d)) - 1) < 1e-10

# Full k-space sum with the unexpanded action; the remainder is O(s^3)
for F in (0.2, 0.5, 1.0):
    dF = decay_energy(F, phi)
    s = dF / phi
    full = k_space_current(
        40 * dF, iso, lambda e, t, k2: np.exp(-wkb_action(phi + e, F)))
    curvature_factor = full / fn_current(F, phi)
    assert abs(curvature_factor - (1 - 1.5*s + 4.75*s**2)) < 40 * s**3


def linear_D(e, t, k2):
    return np.exp(-action - e / d)


def conserving_D(e, t, k2):
    """Parallel momentum conserved: oxide transverse energy uses m_ox."""
    return np.exp(-action - (e - t + C * k2 / m_ox) / d)


deep = 40 * d
deep_current = k_space_current(deep, iso, linear_D)
assert abs(deep_current / J - 1) < 1e-8
mean_deficit = k_space_current(
    deep, iso, lambda e, t, k2: e * linear_D(e, t, k2)) / deep_current
assert abs(mean_deficit / (2 * d) - 1) < 1e-8

# Thomas-Fermi accumulation layer: six valleys, zero temperature
m_dos = (m_long * m_trans**2)**(1 / 3)
density_coeff = 6 * (m_dos / C)**1.5 / (3 * np.pi**2)
poisson_coeff = density_coeff / (eps_si * eps0)
field_si = field * eps_ox / eps_si
fermi_depth = (field_si**2 / (0.8 * poisson_coeff))**0.4
layer_length = np.sqrt(20 / (poisson_coeff * np.sqrt(fermi_depth)))
sheet = quad(lambda z: density_coeff * (
    fermi_depth * (1 + z / layer_length)**-4)**1.5, 0, np.inf)[0]
assert abs(sheet / (eps_ox * eps0 * field) - 1) < 1e-6
offset = phi + fermi_depth

# Finite Fermi sea, without and with conserved parallel momentum
mu = m_si / m_ox


def finite_factor(r):
    return 1 - (1 + r) * np.exp(-r)


def conserving_factor(r):
    return (1 - np.exp(-r)
            - (np.exp(-mu * r) - np.exp(-r)) / (1 - mu)) / mu


for depth in (0.1 * d, fermi_depth, 10 * d):
    r = depth / d
    assert abs(k_space_current(depth, iso, linear_D)
               / (J * finite_factor(r)) - 1) < 1e-7
    assert abs(k_space_current(depth, iso, conserving_D)
               / (J * conserving_factor(r)) - 1) < 1e-7
finite_ratio = k_space_current(fermi_depth, iso, linear_D) / J
conserving_ratio = k_space_current(fermi_depth, iso, conserving_D) / J
conserving_deep = k_space_current(deep, iso, conserving_D) / J
assert abs(conserving_deep - m_ox / m_si) < 1e-6
# Shallow limit: both factors approach r^2/2
assert abs(finite_factor(1e-3) / 0.5e-6 - 1) < 2e-3
assert abs(conserving_factor(1e-3) / 0.5e-6 - 1) < 2e-3

# Temperature: thermal supply integrated over normal energy, deep sea
kT = sc.k * temperature / q
thermal_ratio = quad(
    lambda e: kT * np.logaddexp(0, e / kT) * np.exp(-e / d) / d**2,
    -2.0, 45 * d, points=[0.0, d], limit=300)[0]
c = kT / d
assert abs(thermal_ratio / (np.pi * c / np.sin(np.pi * c)) - 1) < 1e-6

# Six ellipsoidal valleys, normal along a cube axis
valley_ratio = (2 * k_space_current(
    deep, (m_long, m_trans, m_trans), linear_D) + 4 * k_space_current(
    deep, (m_trans, m_long, m_trans), linear_D)) / J
supply_mass = 2 * m_trans + 4 * np.sqrt(m_long * m_trans)
assert abs(valley_ratio / (supply_mass / m_si) - 1) < 1e-7


def airy_transmission(normal_energy, barrier, F):
    """Triangular barrier with a mass step and an outgoing wave."""
    scale = (C * F**2 / m_ox)**(1 / 3)
    Ai, dAi, Bi, dBi = airy(barrier / scale)
    psi = Bi + 1j * Ai
    dpsi = -(F / scale) * (dBi + 1j * dAi)
    k = np.sqrt(m_si * normal_energy / C)
    incoming = (psi + dpsi * m_si / (m_ox * 1j * k)) / 2
    out_flux = F / (np.pi * scale * m_ox)
    return out_flux / (np.abs(incoming)**2 * k / m_si)


# At low field the Airy result must approach the matched-WKB prefactor
v_in = np.sqrt(fermi_depth / m_si)
v_ox = np.sqrt(phi / m_ox)
matched = 4 * v_in * v_ox / (v_in**2 + v_ox**2)
low_field = (airy_transmission(fermi_depth, phi, 0.2)
             / np.exp(-wkb_action(phi, 0.2)))
assert abs(low_field / matched - 1) < 0.01
wkb_finite = k_space_current(
    fermi_depth, iso, lambda e, t, k2: np.exp(-wkb_action(phi + e, field)))
airy_finite = k_space_current(
    fermi_depth, iso,
    lambda e, t, k2: airy_transmission(fermi_depth - e, phi + e, field))
matching_ratio = airy_finite / wkb_finite

# Classical image force in the oxide, optical permittivity
image_coeff = ((eps_si - eps_optical) / (eps_si + eps_optical)
               / (16 * np.pi * eps0 * eps_optical))
image_lowering = 2 * np.sqrt(image_coeff * field)
root = np.sqrt(phi**2 - image_lowering**2)
x_in, x_out = (phi - root) / (2 * field), (phi + root) / (2 * field)
image_action = quad(lambda x: 2 * np.sqrt(m_ox / C * max(
    phi - field * x - image_coeff / x, 0.0)), x_in, x_out, limit=200)[0]
ell = (image_lowering / phi)**2
assert abs(image_action / action - (1 - ell + ell*np.log(ell)/6)) < 0.004
image_ratio = np.exp(action - image_action)

# Confinement: one subband in a triangular well at the mean layer field
mean_field = field_si / 2
level = -ai_zeros(1)[0][0] * (C * mean_field**2 / m_long)**(1 / 3)
attempt = mean_field / (2 * hbar_eVs * np.sqrt(m_long * level / C))
semiclassical_spacing = (2 / 3) * level / 0.75
assert abs(attempt * h / q / semiclassical_spacing - 1) < 0.02
subband_J = (q * sheet * 1e14 * attempt
             * np.exp(-float(wkb_action(offset - level, field))))

misread_ratio = fn_current(field, offset) / J
assert field * thickness > phi


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Barrier above Fermi level", phi, "eV", ".2f")
show("Emitter mass m_Si", m_si, "m0", ".2f")
show("Oxide mass m_ox", m_ox, "m0", ".2f")
show("Oxide field", field * 10, "MV/cm", ".1f")
show("Oxide thickness", thickness, "nm", ".1f")
show("Oxide voltage", field * thickness, "V", ".1f")
show("Tunnelling distance at Fermi level", phi / field, "nm", ".2f")
show("Prefactor A", prefactor(phi), "A/V^2", ".4e")
show("Slope B", slope(phi) / 1e8, "MV/cm", ".2f")
show("Decay energy d", d, "eV", ".4f")
show("Mean normal deficit of emitted electrons", mean_deficit, "eV", ".4f")
show("Exponent B/F", action, "", ".3f")
show("A F^2", prefactor(phi) * (field * 1e9)**2 / 1e4, "A/cm^2", ".4e")
show("Current density J", J, "A/cm^2", ".4e")
show("J at 8 MV/cm, same barrier", fn_current(0.8, phi), "A/cm^2", ".4e")
show("Small parameter d/phi", d / phi, "", ".4f")
print("Accumulation layer (Thomas-Fermi, six valleys)")
show("Longitudinal valley mass", m_long, "m0", ".2f")
show("Transverse valley mass", m_trans, "m0", ".2f")
show("Static permittivity of Si", eps_si, "", ".1f")
show("Static permittivity of oxide", eps_ox, "", ".1f")
show("Sheet density", sheet * 1e14, "cm^-2", ".3e")
show("Fermi energy above band bottom", fermi_depth, "eV")
show("Fermi energy over d", fermi_depth / d)
show("Band offset", offset, "eV")
print("Current factors relative to J unless stated")
show("Unexpanded exponent, deep sea", curvature_factor, "", ".4f")
show("Finite sea", finite_ratio)
show("Finite sea, parallel momentum conserved", conserving_ratio)
show("Deep sea, parallel momentum conserved", conserving_deep)
show("Temperature", temperature, "K", ".0f")
show("Thermal factor, deep sea", thermal_ratio)
show("Six-valley supply mass", supply_mass, "m0")
show("Six-valley factor, deep sea", valley_ratio)
show("Airy over WKB current, both finite sea", matching_ratio)
show("Optical permittivity of oxide", eps_optical, "", ".1f")
show("Image-force barrier lowering", image_lowering, "eV")
show("Image-force factor at Fermi level", image_ratio, "", ".2f")
show("Band offset mistaken for phi", misread_ratio, "", ".4f")
print("Confined layer, rough one-subband estimate")
show("Mean field in layer", mean_field * 10, "MV/cm", ".2f")
show("Lowest level above band bottom", level, "eV")
show("Attempt rate", attempt, "1/s", ".2e")
show("Subband current density", subband_J, "A/cm^2", ".2e")
show("Subband current over J", subband_J / J, "", ".2f")
show("Charge to breakdown, rough input", charge_to_breakdown, "C/cm^2", ".0f")
show("Time to breakdown at J", charge_to_breakdown / J, "s", ".1e")
print("verified")
```

Printed output:

```
Barrier above Fermi level: 2.90 eV
Emitter mass m_Si: 0.30 m0
Oxide mass m_ox: 0.40 m0
Oxide field: 10.0 MV/cm
Oxide thickness: 7.0 nm
Oxide voltage: 7.0 V
Tunnelling distance at Fermi level: 2.90 nm
Prefactor A: 3.9865e-07 A/V^2
Slope B: 213.36 MV/cm
Decay energy d: 0.0906 eV
Mean normal deficit of emitted electrons: 0.1812 eV
Exponent B/F: 21.336
A F^2: 3.9865e+07 A/cm^2
Current density J: 2.1611e-02 A/cm^2
J at 8 MV/cm, same barrier: 6.6737e-05 A/cm^2
Small parameter d/phi: 0.0312
Accumulation layer (Thomas-Fermi, six valleys)
Longitudinal valley mass: 0.92 m0
Transverse valley mass: 0.19 m0
Static permittivity of Si: 11.7
Static permittivity of oxide: 3.9
Sheet density: 2.155e+13 cm^-2
Fermi energy above band bottom: 0.201 eV
Fermi energy over d: 2.217
Band offset: 3.101 eV
Current factors relative to J unless stated
Unexpanded exponent, deep sea: 0.9572
Finite sea: 0.649
Finite sea, parallel momentum conserved: 0.758
Deep sea, parallel momentum conserved: 1.333
Temperature: 300 K
Thermal factor, deep sea: 1.148
Six-valley supply mass: 2.052 m0
Six-valley factor, deep sea: 6.841
Airy over WKB current, both finite sea: 0.758
Optical permittivity of oxide: 2.1
Image-force barrier lowering: 0.691 eV
Image-force factor at Fermi level: 6.21
Band offset mistaken for phi: 0.0981
Confined layer, rough one-subband estimate
Mean field in layer: 1.67 MV/cm
Lowest level above band bottom: 0.245 eV
Attempt rate: 5.21e+13 1/s
Subband current density: 1.58e-01 A/cm^2
Subband current over J: 7.32
Charge to breakdown, rough input: 10 C/cm^2
Time to breakdown at J: 4.6e+02 s
verified
```
